APPENDIX: IMPEDANCE OF A SATURATED DRIFT LAYER WITH DELAYED INJECTION

The collector depletion layer of an InP heterojunction bipolar transistor (HBT) receives electrons from the base and carries them at saturated velocity to the subcollector. Its alternating voltage depends on when the electrons arrive relative to the total alternating current. This appendix derives the resulting impedance, shows that the resistance of the layer cannot be negative when injection and total current are in phase, and finds the frequencies at which an injection delay makes it negative.

1. Premises and conventions

The layer occupies 0 < x < W and has area A. The base edge is at x = 0 and the subcollector edge at x = W. The premises are as follows.

(a) All quantities depend on x and time t alone, and injected and displacement current flow through the same area A.

(b) The layer is depleted at all times and W is constant. The dopant charge is therefore static and drops out of the alternating quantities.

(c) Every electron in the layer moves in the +x direction with the same constant velocity vs. Diffusion, generation and recombination are left out.

(d) The permittivity ε is real, uniform and independent of frequency.

(e) At angular frequency ω > 0, the particle current entering at x = 0 is a fixed complex multiple γ of the total current.

Alternating quantities are written as the real part of a complex amplitude times exp(+iωt). Amplitudes carry no extra symbol below. Current densities and the field E are counted positive along +x. The voltage is

V = ∫₀ᵂ E dx,

which is the potential at x = 0 minus that at x = W. If J is the total current density and I = AJ, the impedance is Z = V/I. With these signs, Re Z > 0 means that the layer absorbs average power ½|I|² Re Z, and Re Z < 0 means that it delivers power to the circuit.

The injection ratio is written

γ = |γ| exp(−iφ), with |γ| > 0. (1)

Because the time factor is exp(+iωt), a positive φ means that the injected particle current lags the total current. The transit time and transit angle are

τ = W/vs, θ = ωτ = ωW/vs.

2. The particle current in the layer

Let ρ be the alternating part of the mobile charge density and Jp that of the particle current density. By premise (c), Jp = vs ρ. This holds for electrons as well: their charge is negative, and the minus sign is contained in both ρ and Jp.

Charge conservation reads ∂ρ/∂t + ∂Jp/∂x = 0. For amplitudes, the time derivative becomes a factor iω, and ρ = Jp/vs gives

dJp/dx = −(iω/vs) Jp.

The value at x = 0 is γJ by premise (e). The solution is

Jp(x) = γJ exp(−iωx/vs). (2)

The injected modulation thus travels with unchanged magnitude and gains a phase lag ωx/vs.

3. The field in the layer

Gauss's law for the alternating parts is ε ∂E/∂x = ρ. Inserting it into charge conservation gives

∂/∂x (Jp + ε ∂E/∂t) = 0.

The bracket is the total current density J. It has the same value at every x, although its two parts vary with x. For amplitudes, J = Jp + iωεE, so that with equation (2)

E(x) = (J/iωε) [1 − γ exp(−iωx/vs)]. (3)

4. Voltage and impedance

Integrating equation (3) over the layer requires

∫₀ᵂ exp(−iωx/vs) dx = W [1 − exp(−iθ)]/(iθ).

The quotient on the right is the average of the phase factor over the layer. It is called M here:

M = [1 − exp(−iθ)]/(iθ). (4)

The voltage is V = (JW/iωε)(1 − γM). Division by I = AJ and the definition C = εA/W give the impedance:

Z = (1/iωC) {1 − γ [1 − exp(−iθ)]/(iθ)}. (5)

The first term is the capacitive impedance of the layer without injected modulation. The second is the contribution of the moving charge.

5. Resistance and reactance

In the second term of equation (5), the factors of i combine as −1/(i·i) = +1. Hence

Z = 1/(iωC) + γ [1 − exp(−iθ)]/(ωCθ).

With equation (1), the numerator of the second term is |γ| {exp(−iφ) − exp[−i(φ + θ)]}. Its real part is |γ| [cos φ − cos(φ + θ)], and its imaginary part is |γ| [sin(φ + θ) − sin φ]. Writing Z = R + iX gives

R = |γ| [cos φ − cos(φ + θ)]/(ωCθ), (6)

X = −1/(ωC) + |γ| [sin(φ + θ) − sin φ]/(ωCθ). (7)

The identity cos a − cos b = 2 sin[(a + b)/2] sin[(b − a)/2], with a = φ and b = φ + θ, turns equation (6) into a product:

R = (|γ|/ωC) · [sin(θ/2)/(θ/2)] · sin(φ + θ/2). (8)

For 0 < θ < 2π, the quotient in the middle is positive. The sign of R is then the sign of sin(φ + θ/2).

6. Injection in phase with the total current

For φ = 0, equation (6) becomes

R = |γ| (1 − cos θ)/(ωCθ) ≥ 0. (9)

No choice of frequency, thickness or velocity makes this expression negative. It vanishes when θ is a positive integer multiple of 2π. Transit time alone, under premises (a) to (e), therefore does not give negative resistance.

The reason becomes visible when the power is followed slice by slice. The average power that the field gives to the moving charge, per unit volume, is ½ Re(E Jp*), where the star denotes the complex conjugate. From equation (3), E = (J − Jp)/(iωε). The part containing Jp Jp* is real before division by i, so it contributes nothing to the real part. What remains is

½ Re[J Jp*/(iωε)] = ½ |J|² |γ| sin(φ + ωx/vs)/(ωε).

A slice of thickness dx has volume A dx. Dividing its power by ½|I|² = ½A²|J|² gives its share of the resistance:

dR/dx = |γ| sin(φ + ωx/vs)/(ωεA). (10)

Integration of equation (10) from 0 to W returns equation (6), because W/(εA) = 1/C and vs/ω = W/θ. The displacement current does no average work: Re[E (iωεE)*] is zero. The power given to the moving charge is therefore the whole power absorbed by the layer.

Equation (10) contains the accumulated phase lag φ + ωx/vs. Slices where this lag lies between 0 and π absorb power, and slices where it lies between π and 2π return power. With φ = 0, the electrons cross an absorbing stretch first. The next stretch, if the layer is long enough to contain all of it, returns just as much as the first absorbed. The running sum can fall back to zero but not below it. A delay before injection removes part of the first absorbing stretch, and the sum can then become negative.

7. The largest negative resistance at a given frequency

Since 1/(Cθ) = vs/(ωεA), equation (6) can also be written

R = [|γ| vs/(ω²εA)] [cos φ − cos(φ + θ)]. (11)

The prefactor does not contain W. At fixed ω, vs, A and γ, the thickness enters through θ alone. For 0 < φ < 2π, the most negative value is reached when cos(φ + θ) = 1. The thinnest layer with this property has

θ = 2π − φ, R = −|γ| vs (1 − cos φ)/(ω²εA). (12)

This layer ends where the accumulated lag reaches 2π, so that it includes no part of the next absorbing stretch. If φ may be chosen too, the bracket in equation (11) cannot be less than −2. This value is reached for φ = π and θ = π, where every slice inside the layer returns power.

8. The collector layer as a delay element

Multiplying V = ZI by iωC and using equation (5) gives

I = M Iinj + iωCV, (13)

where Iinj = γI is the injected particle current. With the alternating collector voltage held at zero, the terminal current is M Iinj. Factoring exp(−iθ/2) out of equation (4) yields

M = exp(−iθ/2) · sin(θ/2)/(θ/2). (14)

For 0 < θ < 2π, the phase of M is −θ/2. The layer thus delays the current by half the transit time, τ/2, and reduces its magnitude by the factor sin(θ/2)/(θ/2).

Equation (5) requires γ, which the rest of the transistor must supply. A definite case is a base contact that carries direct current but no alternating current at ω. By Kirchhoff's current law, the total alternating current through the emitter junction then equals that through the collector layer. The ratio γ describes how the electron current at the collector edge of the base follows this common current. As a model, let it follow with a pure delay τB > 0, so that

φ = ωτB. (15)

The magnitude |γ| may depend on frequency as long as it stays positive, because it does not affect the sign of R. The impedance Z remains that of the collector layer. The other parts of the transistor add their own series impedances.

The phase in equation (8) becomes φ + θ/2 = ωτd, with

τd = τB + τ/2. (16)

The injection delay and the delay of the collector layer add, and

R = (|γ|/ωC) · [sin(ωτ/2)/(ωτ/2)] · sin(ωτd). (17)

As the frequency rises from zero, both sines are positive at first. Since τd > τ/2, sin(ωτd) changes sign first, at ωτd = π. With f = ω/2π, the first frequency at which R vanishes is

f₁ = 1/(2τd). (18)

Above f₁ the resistance is negative until one of the sines next reaches zero. For sin(ωτd) this happens at f = 1/τd, and for sin(ωτ/2) at f = 1/τ. The first band of negative resistance therefore extends from f₁ to

f₂ = the smaller of 1/τd and 1/τ. (19)

For τB < τ/2, equation (16) gives τd < τ, and f₂ = 1/τ. When τB tends to zero, f₁ tends to 1/τ as well and the band closes, in agreement with equation (9).

9. Low-frequency limit

With φ = ωτB and constant |γ|, both sines in equation (17) may be replaced by their arguments as ω tends to zero. The result is

R → |γ| τd/C = |γ| (τB + τ/2)/C. (20)

For |γ| = 1, this limit can be checked by electrostatics. Equation (3) gives the field at the base edge as E(0) = J [1 − exp(−iωτB)]/(iωε), which tends to JτB/ε. In the same limit, the mobile charge density is uniform and equal to J/vs, so that the field rises linearly to E(x) = JτB/ε + Jx/(εvs). Its integral is V = JWτB/ε + JW²/(2εvs). Division by AJ gives τB/C + τ/(2C), as in equation (20).

10. Numerical illustration for an InP collector

The static dielectric constant of InP is 12.34 at 300 K (compiled value, Rakita 2019). It is used for ε/ε₀ at the operating frequency, in keeping with premise (d). The remaining parameters are assumed and define a model transistor: a collector thickness W = 200 nm, a velocity vs = 2 × 10⁷ cm/s, a collector strip 500 nm wide and 2000 nm long, a delay τB = 0.2 ps, and |γ| = 0.8. The base contact carries no alternating current, as in section 8. The operating frequency is f = 850 GHz.

The transit time is τ = W/vs = 1.00 ps. The added delay is τd = τB + τ/2 = 0.700 ps. Since τB < τ/2, equations (18) and (19) place the first band of negative resistance between

f₁ = 1/(2τd) = 714 GHz and f₂ = 1/τ = 1000 GHz.

The operating frequency lies inside this band. The angles there are

φ = ωτB = 1.07 rad and θ = ωτ = 5.34 rad.

With A equal to the area of the strip, the capacitive term is 1/(ωC) = 343 Ω. Equations (6) and (7) then give

R = −26.2 Ω and X = −381 Ω.

If the same layer received the same magnitude |γ| with φ = 0, equation (9) would give R = 21.2 Ω. In this model, the injection delay changes the sign of the resistance while the drift layer itself is unchanged.

Equation (10) locates the power exchange. The accumulated lag reaches π at x = (π − φ)vs/ω = 77.6 nm and 2π at x = (2π − φ)vs/ω = 195 nm. The slices between these two positions return power, and those on either side absorb it. A layer that ended at the second position, with the same vs, A and γ, would have the most negative resistance that a change of thickness can give at this frequency. By equation (12), it is R = −26.6 Ω.